# Broken bonds and the orientation dependence of silicon's linear oxidation rate: verification in Python

```python
"""
Result under test: broken-bond density does not explain the orientation
dependence of silicon's linear oxidation rate. Equal reactivity per broken
bond predicts rate(111)/rate(100) = 1/sqrt(3), while rough measured input
gives a ratio above one.
Symbols: a = cubic lattice constant; sigma = broken bonds per area;
B = parabolic constant; B/A = linear constant; x = oxide thickness;
D = oxidant diffusivity in oxide; k = interface reaction coefficient;
h = gas-side transfer coefficient; C_star = equilibrium oxidant density;
N1 = oxidant molecules needed per oxide volume.
Crystal coordinates are in units of a; kinetics uses nm and hours.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.spatial import cKDTree

# Explicit diamond crystal; bonds are found from distances alone.
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
cells = np.array(list(itertools.product(range(-5, 6), repeat=3)))
atoms = (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
bonds = cKDTree(atoms).query_pairs(0.45, output_type="ndarray")

# Miller indices and two lattice translations lying in each plane.
planes = {
    "100": ((1, 0, 0), (0, 1, 0), (0, 0, 1)),
    "110": ((1, 1, 0), (0, 0, 1), (1, -1, 0)),
    "111": ((1, 1, 1), (1, -1, 0), (0, 1, -1)),
    "211": ((2, 1, 1), (0, 1, -1), (1, -1, -1)),
    "311": ((3, 1, 1), (0, 1, -1), (1, -1, -2)),
}
patch_origin = np.array([0.01 * np.sqrt(2), 0.02 * np.sqrt(3)])


def in_patch(points, u, v):
    coefficients = points @ np.linalg.pinv(np.array([u, v]).T).T
    return np.all(np.floor(coefficients - patch_origin) == 0, axis=1)


def cut_surface(name, cut):
    """Broken bonds, surface atoms, and their intact bonds, per a^2."""
    miller, u, v = planes[name]
    area = np.linalg.norm(np.cross(u, v))
    height = atoms @ np.array(miller)
    below = height < cut
    i, j = bonds.T
    crossing = below[i] != below[j]
    ic, jc = i[crossing], j[crossing]
    fraction = (cut - height[ic]) / (height[jc] - height[ic])
    points = atoms[ic] + fraction[:, None] * (atoms[jc] - atoms[ic])
    broken = in_patch(points, u, v).sum() / area
    surface = np.zeros(len(atoms), dtype=bool)
    surface[np.where(below[ic], ic, jc)] = True
    n_surface = in_patch(atoms[surface], u, v).sum() / area
    intact = below[i] & below[j] & (surface[i] | surface[j])
    midpoint = (atoms[i[intact]] + atoms[j[intact]]) / 2
    n_intact = in_patch(midpoint, u, v).sum() / area
    return broken, n_surface, n_intact


s100 = cut_surface("100", 0.10)
s110 = cut_surface("110", 0.20)
s111 = cut_surface("111", 0.30)
s111_three = cut_surface("111", 0.90)
for counted, formula in (
        (s100[0], 4), (s110[0], 2 * np.sqrt(2)),
        (s111[0], 4 / np.sqrt(3)), (s111_three[0], 12 / np.sqrt(3)),
        (s100[2], 4), (s110[2], 4 * np.sqrt(2)),
        (s111[2], 4 * np.sqrt(3))):
    assert abs(counted - formula) < 1e-10

# (100) and (110) have only one kind of cut; check all distinct gaps.
for name, reference in (("100", s100[0]), ("110", s110[0])):
    for cut in (0.1, 0.3, 0.6, 0.8):
        assert abs(cut_surface(name, cut)[0] - reference) < 1e-10

# Height average and orientation-independent atom content.
directions = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])


def mean_formula(normals):
    return np.abs(normals @ directions.T).sum(axis=-1)


mean_count = {}
for name, (miller, u, v) in planes.items():
    normal = np.array(miller) / np.linalg.norm(miller)
    cuts = (np.arange(40) + 0.5) / 40
    mean_count[name] = np.mean([cut_surface(name, c)[0] for c in cuts])
    assert abs(mean_count[name] - mean_formula(normal)) < 1e-9
    height = atoms @ np.array(miller)
    slab = (height >= 0.0125) & (height < 1.0125)
    volume = np.linalg.norm(np.cross(u, v)) / np.linalg.norm(miller)
    assert abs(in_patch(atoms[slab], u, v).sum() / volume - 8) < 1e-9

rng = np.random.default_rng(4)
normals = rng.normal(size=(100000, 3))
normals /= np.linalg.norm(normals, axis=1)[:, None]
all_means = mean_formula(normals)
assert all_means.max() <= 4 + 1e-12 and all_means.max() > 3.98
assert all_means.min() >= 2 * np.sqrt(2) - 1e-12
assert all_means.min() < 2.86

# Rough typical inputs for steam oxidation of silicon at 900 C.
a_nm = const.physical_constants["lattice parameter of silicon"][0] * 1e9
T = 900 + const.zero_Celsius
kT_eV = const.k * T / const.e
B = 1.7e5
linear = {"100": 150.0, "110": 200.0, "111": 250.0}
sigma = {"100": s100[0] / a_nm**2, "110": s110[0] / a_nm**2,
         "111": s111[0] / a_nm**2}
oxide_density = 2.2      # g/cm3
oxide_molar_mass = 60.08  # g/mol
N_oxide = oxide_density / oxide_molar_mass * const.N_A / 1e21
N1 = 2 * N_oxide         # two water molecules per SiO2 unit
C_star = 0.03            # nm^-3
pressure_torr = 640.0
h_gas_cm_s = 2.0
gas_density = pressure_torr * const.torr / (const.k * T) * 1e-27
h = h_gas_cm_s * 1e7 * 3600 * gas_density / C_star
D = B * N1 / (2 * C_star)


def thickness(t, linear_rate, x0=0.0):
    A = B / linear_rate
    return (-A + np.sqrt(A**2 + 4 * (B * t + x0**2 + A * x0))) / 2


def flux_growth(x, k, transfer):
    matrix = np.array([[transfer + D / x, -D / x],
                       [D / x, -(D / x + k)]])
    C_outer, C_inner = np.linalg.solve(matrix, [transfer * C_star, 0])
    return k * C_inner / N1


# Numerical flux balance against the closed growth law.
x_initial = 2.0
k_coefficient = {n: r * N1 / C_star for n, r in linear.items()}
for name in linear:
    k = k_coefficient[name]
    for transfer in (h, 2 * k):
        solution = solve_ivp(
            lambda t, x: [flux_growth(x[0], k, transfer)],
            (0, 3), [x_initial], rtol=1e-9, atol=1e-9)
        rate = C_star / N1 / (1 / k + 1 / transfer)
        expected = thickness(3.0, rate, x_initial)
        assert abs(solution.y[0, -1] / expected - 1) < 1e-6

count_ratio = {n: sigma[n] / sigma["100"] for n in linear}
rate_ratio = {n: linear[n] / linear["100"] for n in linear}
error = 0.20
low_ratio = {n: rate_ratio[n] * (1 - error) / (1 + error) for n in linear}
for name in ("110", "111"):
    assert low_ratio[name] > count_ratio[name]
# The three-bond (111) cut cannot repair the (110)/(100) comparison.
assert s111_three[0] > s100[0] > s110[0]

per_bond = {n: linear[n] * N_oxide / sigma[n] / 3600 for n in linear}
missing = per_bond["111"] / per_bond["100"]
barrier = kT_eV * np.log(missing)
activation = 2.0
T_mimic = 1 / (1 / T - const.k * np.log(missing) / (activation * const.e))
arrhenius = np.exp(-activation * const.e / const.k * (1 / T_mimic - 1 / T))
assert abs(arrhenius / missing - 1) < 1e-10


def barrier_only_ratio(celsius):
    temperature = celsius + const.zero_Celsius
    return count_ratio["111"] * np.exp(
        barrier * const.e / (const.k * temperature))


predicted_111 = linear["100"] * count_ratio["111"]
times = (0.1, 1.0, 10.0, 100.0)
ratios = [thickness(t, linear["111"]) / thickness(t, linear["100"])
          for t in times]
assert all(np.diff(ratios) < 0) and 1 < ratios[-1] < 1.1

stress_GPa, volume_nm3 = 0.3, 0.02
stress_eV = stress_GPa * 1e9 * volume_nm3 * 1e-27 / const.e
expansion = 4e-6 * (900 - 25)
dangling_nm2 = 0.01

print(f"Silicon lattice constant: {a_nm:.4f} nm")
for label, data in (("100", s100), ("110", s110),
                    ("111 one-bond", s111), ("111 three-bond", s111_three)):
    print(f"({label}) broken bonds: {data[0]:.3f} per a^2 = "
          f"{data[0] / a_nm**2:.2f} nm^-2; per surface atom: "
          f"{data[0] / data[1]:.0f}")
for n in linear:
    print(f"({n}) height-averaged broken bonds: {mean_count[n]:.3f} per a^2")
for n, data in (("100", s100), ("110", s110), ("111", s111)):
    print(f"({n}) intact first-layer bonds: {data[2]:.3f} per a^2; "
          f"ratio to (100): {data[2] / s100[2]:.3f}")
print(f"Paired-atom (100) broken bonds: {s100[0] - s100[1]:.3f} per a^2")
print(f"Three-bond (111)/(100) count ratio: {s111_three[0] / s100[0]:.3f}")
print(f"Temperature: {T:.2f} K; thermal energy: {kT_eV:.4f} eV")
print(f"Rough input B: {B:.2e} nm^2/h")
for n in linear:
    print(f"({n}) rough input B/A: {linear[n]:.0f} nm/h; "
          f"A: {B / linear[n]:.0f} nm")
    print(f"({n}) ratios to (100): count {count_ratio[n]:.3f}, "
          f"input rate {rate_ratio[n]:.2f}")
    print(f"({n}) Si oxidized per ideal bond: {per_bond[n]:.4f} s^-1")
print(f"Oxide density: {oxide_density:.1f} g/cm3; "
      f"SiO2 units: {N_oxide:.2f} nm^-3")
print(f"Missing per-bond factor (111)/(100): {missing:.2f}")
print(f"Equivalent barrier difference: {barrier:.3f} eV; "
      f"rough activation energy: {activation:.1f} eV")
print(f"Barrier-only rate ratio at 800 C: {barrier_only_ratio(800):.2f}; "
      f"at 1000 C: {barrier_only_ratio(1000):.2f}")
print(f"Count-predicted (111) B/A: {predicted_111:.1f} nm/h")
print(f"Count-predicted (111) oxide at 1 h: "
      f"{thickness(1, predicted_111):.1f} nm")
for t, ratio in zip(times, ratios):
    print(f"At {t:g} h: (100) {thickness(t, linear['100']):.1f} nm, "
          f"(111) {thickness(t, linear['111']):.1f} nm, ratio {ratio:.3f}")
print(f"Rough steam pressure: {pressure_torr:.0f} Torr; "
      f"gas transfer: {h_gas_cm_s:.1f} cm/s")
print(f"Rough water density in oxide C*: {C_star:.2f} nm^-3")
print(f"Gas-side correction k/h for (111): {k_coefficient['111'] / h:.1e}")
extra = thickness(1, linear["100"], x_initial) - thickness(1, linear["100"])
print(f"Initial oxide: {x_initial:.1f} nm; added (100) oxide at 1 h: "
      f"{extra:.2f} nm")
print(f"Thermal change of every bond density: {-200 * expansion:.2f} percent")
print(f"Rough stress: {stress_GPa:.1f} GPa; "
      f"activation volume: {volume_nm3:.2f} nm^3")
print(f"Stress energy: {stress_eV:.3f} eV; "
      f"rate factor: {np.exp(stress_eV / kT_eV):.2f}")
print(f"Lowest input ratios for {100 * error:.0f} percent errors: "
      f"(110) {low_ratio['110']:.2f}, (111) {low_ratio['111']:.2f}")
print(f"Wafer heating above input T to mimic factor: {T_mimic - T:.1f} K")
print(f"Rough interface dangling bonds: {dangling_nm2:.2f} nm^-2; "
      f"fraction of ideal (100): {dangling_nm2 / sigma['100']:.1e}")
print("finished without a failed check")
```

It prints:

```
Silicon lattice constant: 0.5431 nm
(100) broken bonds: 4.000 per a^2 = 13.56 nm^-2; per surface atom: 2
(110) broken bonds: 2.828 per a^2 = 9.59 nm^-2; per surface atom: 1
(111 one-bond) broken bonds: 2.309 per a^2 = 7.83 nm^-2; per surface atom: 1
(111 three-bond) broken bonds: 6.928 per a^2 = 23.49 nm^-2; per surface atom: 3
(100) height-averaged broken bonds: 4.000 per a^2
(110) height-averaged broken bonds: 2.828 per a^2
(111) height-averaged broken bonds: 3.464 per a^2
(100) intact first-layer bonds: 4.000 per a^2; ratio to (100): 1.000
(110) intact first-layer bonds: 5.657 per a^2; ratio to (100): 1.414
(111) intact first-layer bonds: 6.928 per a^2; ratio to (100): 1.732
Paired-atom (100) broken bonds: 2.000 per a^2
Three-bond (111)/(100) count ratio: 1.732
Temperature: 1173.15 K; thermal energy: 0.1011 eV
Rough input B: 1.70e+05 nm^2/h
(100) rough input B/A: 150 nm/h; A: 1133 nm
(100) ratios to (100): count 1.000, input rate 1.00
(100) Si oxidized per ideal bond: 0.0678 s^-1
(110) rough input B/A: 200 nm/h; A: 850 nm
(110) ratios to (100): count 0.707, input rate 1.33
(110) Si oxidized per ideal bond: 0.1278 s^-1
(111) rough input B/A: 250 nm/h; A: 680 nm
(111) ratios to (100): count 0.577, input rate 1.67
(111) Si oxidized per ideal bond: 0.1956 s^-1
Oxide density: 2.2 g/cm3; SiO2 units: 22.05 nm^-3
Missing per-bond factor (111)/(100): 2.89
Equivalent barrier difference: 0.107 eV; rough activation energy: 2.0 eV
Barrier-only rate ratio at 800 C: 1.84; at 1000 C: 1.53
Count-predicted (111) B/A: 86.6 nm/h
Count-predicted (111) oxide at 1 h: 83.1 nm
At 0.1 h: (100) 14.8 nm, (111) 24.1 nm, ratio 1.631
At 1 h: (100) 134.1 nm, (111) 194.4 nm, ratio 1.449
At 10 h: (100) 855.0 nm, (111) 1007.4 nm, ratio 1.178
At 100 h: (100) 3595.2 nm, (111) 3797.1 nm, ratio 1.056
Rough steam pressure: 640 Torr; gas transfer: 2.0 cm/s
Rough water density in oxide C*: 0.03 nm^-3
Gas-side correction k/h for (111): 2.9e-05
Initial oxide: 2.0 nm; added (100) oxide at 1 h: 1.62 nm
Thermal change of every bond density: -0.70 percent
Rough stress: 0.3 GPa; activation volume: 0.02 nm^3
Stress energy: 0.037 eV; rate factor: 1.45
Lowest input ratios for 20 percent errors: (110) 0.89, (111) 1.11
Wafer heating above input T to mimic factor: 66.4 K
Rough interface dangling bonds: 0.01 nm^-2; fraction of ideal (100): 7.4e-04
finished without a failed check
```
